# Early solute uptake by a strongly segregating grain boundary: a numerical check

```python
# Result under test: an initially clean grain boundary that is a nearly perfect
# sink, fed by two grains, holds Gamma0 = 4*c0*sqrt(D*t/pi) solute per area.
# c0: initial grain concentration (nm^-3); D: lattice diffusivity (nm^2/s);
# t: time (s); Gamma: solute on boundary sites (nm^-2); c_s: lattice
# concentration beside the boundary; K: Gamma/c_s at low filling (nm).
# The reference is a finite-volume model of both grains and the boundary.
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp, quad, simpson
from scipy.linalg import eigh_tridiagonal
from scipy.special import erf, erfc, erfcx

CELLS = 300


def grain_grid(half_grain):
    u = np.linspace(0.0, 1.0, CELLS + 1)
    edges = half_grain * np.sinh(7 * u) / np.sinh(7)
    return 0.5 * (edges[1:] + edges[:-1]), np.diff(edges)


def simulate(times, D, c_left, c_right, isotherm, half_grain, speed=0.0):
    """Rows: left cells, Gamma, right cells; columns: requested times."""
    centres, widths = grain_grid(half_grain)
    nodes = np.concatenate([-centres[::-1], [0.0], centres])
    sizes = np.concatenate([widths[::-1], [1.0], widths])
    gaps = np.diff(nodes)

    def rate(_, state):
        c = state.copy()
        c[CELLS] = isotherm(state[CELLS])
        face = 0.5 * (c[1:] + c[:-1])
        face[CELLS - 1] = face[CELLS] = c[CELLS]
        flux = -D * np.diff(c) / gaps - speed * face
        flux = np.concatenate([[-speed * c[0]], flux, [-speed * c[-1]]])
        return -np.diff(flux) / sizes

    start = np.concatenate([np.full(CELLS, c_left), [0.0],
                            np.full(CELLS, c_right)])
    sol = solve_ivp(rate, (0.0, times[-1]), start, method="LSODA",
                    t_eval=times, rtol=1e-8, atol=1e-12, lband=1, uband=1)
    assert sol.success
    return sol.y


# Rough typical inputs for dilute tin in a copper interconnect
T = 400.0 + constants.zero_Celsius
prefactor_cm2, activation_eV = 1.0, 1.95
binding_eV, site_density = 0.40, 10.0
cell_edge, atom_fraction = 0.36, 1.0e-3
half_grain, anneal = 100.0, 30.0
kB_eV = constants.k / constants.e


def diffusivity(temp):
    return prefactor_cm2 * 1e14 * np.exp(-activation_eV / (kB_eV * temp))


D = diffusivity(T)
lattice_density = 4 / cell_edge**3
c0 = atom_fraction * lattice_density
K = site_density * np.exp(binding_eV / (kB_eV * T)) / lattice_density


def early_law(t):
    return 4 * c0 * np.sqrt(D * t / np.pi)


def perfect_sink(gamma):
    return 0.0


def finite_sites(gamma):
    return gamma / (K * (1 - gamma / site_density))


# Perfect sink: profile, factor 4, mass balance and one empty grain
times = np.array([3.0, 30.0, 300.0, 1800.0])
sink = simulate(times, D, c0, c0, perfect_sink, half_grain)
sink_ratio = sink[CELLS] / early_law(times)
assert np.max(np.abs(sink_ratio - 1)) < 2e-3  # grid error
centres, widths = grain_grid(half_grain)
profile = c0 * erf(centres / np.sqrt(4 * D * anneal))
assert np.max(np.abs(sink[CELLS + 1:, 1] - profile)) < 2e-3 * c0
missing = 2 * quad(lambda x: c0 * erfc(x / np.sqrt(4 * D * anneal)),
                   0, half_grain, points=[5.0, 20.0])[0]
assert abs(missing / early_law(anneal) - 1) < 1e-7
one_side = simulate(np.array([anneal]), D, 0.0, c0, perfect_sink,
                    half_grain)[CELLS, 0]
assert abs(one_side / early_law(anneal) - 0.5) < 1e-3

# Linear isotherm with a deliberately small K, where the early law fails
K_weak = 5.0
linear = simulate(times[:3], D, c0, c0, lambda g: g / K_weak,
                  half_grain)[CELLS]
z = 2 * np.sqrt(D * times[:3]) / K_weak
assert np.allclose(linear, K_weak * c0 * (1 - erfcx(z)), rtol=2e-3)
assert linear[2] < 0.6 * early_law(times[2])
z_small = 1e-3
first_loss = 1 - (1 - erfcx(z_small)) * np.sqrt(np.pi) / (2 * z_small)
assert abs(first_loss / (np.sqrt(np.pi) * z_small / 2) - 1) < 2e-3

# Finite number of boundary sites: bounds and superposition integral
filled = simulate(times, D, c0, c0, finite_sites, half_grain)[CELLS]
filled_ratio = filled / early_law(times)
max_loss = finite_sites(early_law(times)) / c0
assert np.all(filled_ratio <= 1 + 2e-3)
assert np.all(filled_ratio >= 1 - max_loss - 2e-3)
angle = np.linspace(0, np.pi / 2, 401)
t_end = 300.0
past = (t_end * np.cos(angle)**2)[::-1]
history = simulate(past, D, c0, c0, finite_sites, half_grain)[CELLS][::-1]
memory = 2 * np.sqrt(t_end) * simpson(finite_sites(history) * np.cos(angle),
                                      x=angle)
from_memory = early_law(t_end) - 2 * np.sqrt(D / np.pi) * memory
assert abs(from_memory / history[0] - 1) < 2e-3
gamma_10 = 0.1 * K * c0 / (1 + 0.1 * K * c0 / site_density)
time_10 = np.pi * (gamma_10 / (4 * c0))**2 / D
check_10 = simulate(np.array([time_10]), D, c0, c0, finite_sites,
                    half_grain)[CELLS, 0] / early_law(time_10)
assert 0.9 <= check_10 < 1
gamma_eq = K * c0 / (1 + K * c0 / site_density)
assert abs(finite_sites(gamma_eq) / c0 - 1) < 1e-10

# Discrete atomic planes next to a perfect sink
spacing = cell_edge / np.sqrt(3)
planes = 400
jump_rate = D / spacing**2
diagonal = np.full(planes, -2 * jump_rate)
diagonal[-1] = -jump_rate
values, vectors = eigh_tridiagonal(diagonal, np.full(planes - 1, jump_rate))
weights = vectors.sum(axis=0)**2


def lattice_ratio(t):
    remaining = np.sum(weights * np.exp(values * t))
    return 2 * c0 * spacing * (planes - remaining) / early_law(t)


lattice_loss = 1 - lattice_ratio(anneal)
assert 1.8 < lattice_loss / (1 - lattice_ratio(4 * anneal)) < 2.2

# Boundary moving at constant speed during the anneal
moves = [2.0, 10.0]
moving_ratio = []
for distance in moves:
    v = distance / anneal
    moved = simulate(np.array([anneal]), D, c0, c0, perfect_sink,
                     half_grain, speed=v)[CELLS, 0]

    def uptake_rate(w):
        s = v * w / np.sqrt(4 * D)
        return (4 * c0 * np.sqrt(D / np.pi) * np.exp(-s * s)
                + 2 * w * c0 * v * erf(s))
    expected = quad(uptake_rate, 0, np.sqrt(anneal))[0]
    assert abs(moved / expected - 1) < 3e-3
    moving_ratio.append(moved / early_law(anneal))

# Drainage along the boundary: empty sink at the top, closed bottom
height = 100.0
D_boundary = 0.1 * 1e14 * np.exp(-1.2 / (kB_eV * T))
points, steps = 100, 3000
dy, dt = height / points, anneal / steps
operator = (np.diag(np.full(points, -2.0)) + np.diag(np.ones(points - 1), 1)
            + np.diag(np.ones(points - 1), -1))
operator[0, 0], operator[-1, -1] = -3.0, -1.0
advance = np.linalg.inv(np.eye(points) - D_boundary * dt / dy**2 * operator)
content = np.zeros(points)
for step in range(steps):
    supplied = early_law((step + 1) * dt) - early_law(step * dt)
    content = advance @ (content + supplied)
retained = content.mean() / early_law(anneal)
estimate = height**2 / (6 * D_boundary * anneal)
assert abs(retained / estimate - 1) < 0.1

hotter = np.sqrt(diffusivity(T + 10) / D)
gamma0 = early_law(anneal)
print("Rough inputs, dilute tin in copper")
print(f"temperature = {T:.2f} K")
print(f"anneal time = {anneal:.0f} s")
print(f"diffusion prefactor = {prefactor_cm2:.1f} cm2/s")
print(f"diffusion activation energy = {activation_eV:.2f} eV")
print(f"boundary binding energy = {binding_eV:.2f} eV")
print(f"boundary site density = {site_density:.1f} nm^-2")
print(f"cubic cell edge = {cell_edge:.2f} nm")
print(f"solute atom fraction = {100 * atom_fraction:.2f} at.%")
print(f"half grain width = {half_grain:.0f} nm")
print("Early law")
print(f"thermal energy kT = {kB_eV * T:.5f} eV")
print(f"lattice diffusivity D = {D:.4f} nm2/s")
print(f"lattice atom density N = {lattice_density:.2f} nm^-3")
print(f"bulk concentration c0 = {c0:.5f} nm^-3")
print(f"diffusion length sqrt(Dt) = {np.sqrt(D * anneal):.3f} nm")
print(f"equivalent depth Gamma0/c0 = {gamma0 / c0:.3f} nm")
print(f"excess Gamma0 = {gamma0:.4f} nm^-2")
print(f"excess Gamma0, converted = {gamma0 * 1e14:.3e} cm^-2")
print(f"fraction of sites filled = {100 * gamma0 / site_density:.2f} %")
print(f"one grain empty: uptake/Gamma0 = {one_side / gamma0:.4f}")
print("Back-pressure and site filling (continuum model)")
print(f"segregation length K = {K:.2f} nm")
print(f"first-order loss sqrt(pi D t)/K = "
      f"{100 * np.sqrt(np.pi * D * anneal) / K:.2f} %")
print(f"equilibrium Gamma, very large grains = {gamma_eq:.3f} nm^-2")
print(f"time with back-pressure loss guaranteed below 10 % = {time_10:.1f} s")
print(f"actual Gamma/Gamma0 at that time = {check_10:.4f}")
for i, t in enumerate(times):
    print(f"t = {t:.0f} s: Gamma0 = {early_law(t):.4f} nm^-2, "
          f"Gamma = {filled[i]:.4f} nm^-2")
    print(f"  Gamma/Gamma0 = {filled_ratio[i]:.4f}, "
          f"lower bound = {1 - max_loss[i]:.4f}")
print("Other neglected effects")
print(f"atomic plane spacing = {spacing:.4f} nm")
print(f"loss from discrete planes = {100 * lattice_loss:.2f} %")
print(f"perfect sink, closed flat grains, 1800 s: ratio = {sink_ratio[-1]:.4f}")
print(f"10 K hotter: Gamma0 multiplied by {hotter:.4f}")
for distance, ratio in zip(moves, moving_ratio):
    print(f"boundary moves {distance:.0f} nm: uptake/Gamma0 = {ratio:.4f}")
print(f"assumed boundary diffusivity = {D_boundary:.3e} nm2/s")
print(f"boundary height = {height:.0f} nm")
print(f"retained with empty top sink = {100 * retained:.3f} %")
print(f"estimate h^2/(6 D_b t) = {100 * estimate:.3f} %")
print("tests ok")
```

It prints:

```
Rough inputs, dilute tin in copper
temperature = 673.15 K
anneal time = 30 s
diffusion prefactor = 1.0 cm2/s
diffusion activation energy = 1.95 eV
boundary binding energy = 0.40 eV
boundary site density = 10.0 nm^-2
cubic cell edge = 0.36 nm
solute atom fraction = 0.10 at.%
half grain width = 100 nm
Early law
thermal energy kT = 0.05801 eV
lattice diffusivity D = 0.2516 nm2/s
lattice atom density N = 85.73 nm^-3
bulk concentration c0 = 0.08573 nm^-3
diffusion length sqrt(Dt) = 2.747 nm
equivalent depth Gamma0/c0 = 6.200 nm
excess Gamma0 = 0.5315 nm^-2
excess Gamma0, converted = 5.315e+13 cm^-2
fraction of sites filled = 5.32 %
one grain empty: uptake/Gamma0 = 0.5000
Back-pressure and site filling (continuum model)
segregation length K = 115.24 nm
first-order loss sqrt(pi D t)/K = 4.23 %
equilibrium Gamma, very large grains = 4.970 nm^-2
time with back-pressure loss guaranteed below 10 % = 85.9 s
actual Gamma/Gamma0 at that time = 0.9277
t = 3 s: Gamma0 = 0.1681 nm^-2, Gamma = 0.1658 nm^-2
  Gamma/Gamma0 = 0.9866, lower bound = 0.9827
t = 30 s: Gamma0 = 0.5315 nm^-2, Gamma = 0.5089 nm^-2
  Gamma/Gamma0 = 0.9574, lower bound = 0.9432
t = 300 s: Gamma0 = 1.6808 nm^-2, Gamma = 1.4534 nm^-2
  Gamma/Gamma0 = 0.8647, lower bound = 0.7955
t = 1800 s: Gamma0 = 4.1171 nm^-2, Gamma = 2.8105 nm^-2
  Gamma/Gamma0 = 0.6827, lower bound = 0.2916
Other neglected effects
atomic plane spacing = 0.2078 nm
loss from discrete planes = 3.32 %
perfect sink, closed flat grains, 1800 s: ratio = 1.0000
10 K hotter: Gamma0 multiplied by 1.2789
boundary moves 2 nm: uptake/Gamma0 = 1.0436
boundary moves 10 nm: uptake/Gamma0 = 1.8560
assumed boundary diffusivity = 1.037e+04 nm2/s
boundary height = 100 nm
retained with empty top sink = 0.539 %
estimate h^2/(6 D_b t) = 0.536 %
tests ok
```
